# Variable projection for a spectrum with linear areas and nonlinear peak shapes

## What symmetry leaves for the reduced problem

A measured spectrum has \(m\) channels. Each channel is divided by its known standard deviation, so that the noise has unit variance, and the scaled counts form a vector \(y\). The model is \(\Phi(\alpha)c\). The \(n\) columns of \(\Phi\) are line shapes and background functions, divided by the same standard deviations. The vector \(c\) holds peak areas and background coefficients, and \(\alpha\) holds the peak centres and widths. The least-squares cost is

\[
f(\alpha,c)=\tfrac12|y-\Phi(\alpha)c|^2,\qquad F(\alpha)=\min_c f(\alpha,c).
\]

Assume that \(\Phi\) is smooth and has full column rank near the points considered, and that \(c\) is unconstrained. Three symmetries then fix \(F\) at given \(\alpha\), up to a constant factor.

- **Shift.** Replacing \(y\) by \(y+\Phi b\) is undone by replacing \(c\) by \(c+b\). So \(F\) depends on \(y\) through its part orthogonal to the columns of \(\Phi\). This part is \(P_\perp y\), with \(P_\perp=1-P\) and \(P\) the orthogonal projector on the column space.
- **Rotation.** An orthogonal map that leaves the column space untouched can turn \(P_\perp y\) into any other orthogonal vector of equal length, and it preserves the distance in \(f\). So \(F\) depends on \(|P_\perp y|\) alone.
- **Scale.** Multiplying \(y\) and \(c\) by \(t\) multiplies \(f\) by \(t^2\). So \(F=k|P_\perp y|^2\).

To find \(k\), take \(y\) orthogonal to the columns. Then \(f=\frac12|y|^2+\frac12|\Phi c|^2\), which is smallest at \(c=0\), and \(k=\frac12\). Hence

\[
F(\alpha)=\tfrac12|r|^2,\qquad r=P_\perp(\alpha)\,y .
\]

The areas have disappeared. The best \(c\) solves \(\Phi^T(y-\Phi c)=0\), so \(c=\Phi^+y\) with \(\Phi^+=(\Phi^T\Phi)^{-1}\Phi^T\) and \(P=\Phi\Phi^+\). It follows that \(\Phi^Tr=0\) and \(\Phi^+r=0\).

## The naive scheme and its rate

A simple scheme alternates: solve for \(c\) at fixed \(\alpha\), improve \(\alpha\) at fixed \(c\), and repeat. Each half-step lowers \(f\), yet progress can be slow. Take one nonlinear parameter and write \(a=(\partial_\alpha\Phi)c\), the change of the model per unit change of \(\alpha\). Near a minimum with small residual, deviations \(\delta\alpha,\delta c\) cost

\[
\tfrac12|a\,\delta\alpha+\Phi\,\delta c|^2 .
\]

Minimising over \(\delta c\) gives \(\delta c=-\Phi^+a\,\delta\alpha\). Minimising next over a new \(\delta\alpha'\), with this \(\delta c\) held, gives

\[
\delta\alpha'=-\frac{a^T\Phi\,\delta c}{a^Ta}=\frac{a^TPa}{a^Ta}\,\delta\alpha=\rho^2\,\delta\alpha,\qquad \rho^2=\frac{|Pa|^2}{|a|^2}.
\]

The factor \(\rho^2\) is the share of the change \(a\) that the linear coefficients can imitate. If \(\rho^2=0.9\), one decimal digit costs \(\ln10/(-\ln0.9)\approx22\) cycles. A width suffers in this way if its change is nearly a combination of changes of area and background. In the example below the overlap is modest: the largest \(\rho^2\) of a single parameter, that of the oxide width, is about 0.2. With several parameters the vectors \(a\) form the columns of a matrix \(A\), the same two steps give \(\delta\alpha'=(A^TA)^{-1}A^TPA\,\delta\alpha\), and the rate is the largest eigenvalue of this matrix, which is never below the largest single \(\rho^2\). In the example it is 0.24, so the alternating scheme would not be slow there.

Recomputing \(c\) at every trial point does not cure the fault if the derivative of \(r\) is still taken as \(-a\), with \(c\) frozen. The slope of \(F\) at distance \(\delta\alpha\) from the minimum is about \(|P_\perp a|^2\delta\alpha\), but the assumed curvature is \(|a|^2\). The step leaves the fraction \(1-|P_\perp a|^2/|a|^2=\rho^2\), as before. The derivative must include the motion of the projector.

## Differentiating the projector

Let \(\partial_j\) be the derivative by \(\alpha_j\), and \(\Phi_j=\partial_j\Phi\). Differentiating \(P\Phi=\Phi\) gives

\[
(\partial_jP)\Phi+P\Phi_j=\Phi_j\quad\Rightarrow\quad(\partial_jP)\Phi=P_\perp\Phi_j .
\]

Multiplication by \(\Phi^+\) from the right gives \((\partial_jP)P=P_\perp\Phi_j\Phi^+\). Differentiating \(P^2=P\) gives \(\partial_jP=(\partial_jP)P+P(\partial_jP)\). Since \(P\) is symmetric, the last term is the transpose of the one before it. Thus

\[
\partial_jP=P_\perp\Phi_j\Phi^++(\Phi^+)^T\Phi_j^TP_\perp .
\]

The residual is \(r=y-Py\), so its derivative carries a minus sign. With \(\Phi^+y=c\) and \(P_\perp y=r\),

\[
\partial_jr=-P_\perp\Phi_jc-(\Phi^+)^T\Phi_j^Tr .
\]

The first term is the naive derivative with the part that \(c\) can absorb removed. The second lies in the column space. It keeps \(r\) orthogonal to the columns as they change: differentiating \(\Phi^Tr=0\) gives \(\Phi^T\partial_jr=-\Phi_j^Tr\). For the gradient,

\[
\partial_jF=r^T\partial_jr=-r^TP_\perp\Phi_jc-(\Phi^+r)^T\Phi_j^Tr=-r^T\Phi_jc ,
\]

because \(P_\perp r=r\) and \(\Phi^+r=0\). The second term drops out of the gradient, though not out of the Jacobian.

Leaving it out of the Jacobian is Kaufman's form. This has a direct meaning. Let \(A\) have columns \(A_j=\Phi_jc\). A Gauss–Newton step in all parameters, started from the eliminated \(c\), minimises \(|r-A\delta-\Phi\eta|^2\) over \(\delta\) and \(\eta\). For given \(\delta\), the best \(\eta\) is \(\Phi^+(r-A\delta)=-\Phi^+A\delta\). What remains is \(|r-P_\perp A\delta|^2\), which is the problem solved by Kaufman's step. That step is therefore the \(\alpha\) part of the full Gauss–Newton step.

## Why the two minima are the same

At the eliminated \(c\), \(\partial f/\partial c=-\Phi^Tr=0\), and the result above says \(\partial_jF=\partial f/\partial\alpha_j\). So a stationary point of \(F\) gives a stationary point of \(f\). Conversely, a stationary point of \(f\) satisfies \(\Phi^T(y-\Phi c)=0\). Full rank then forces \(c=\Phi^+y\), and \(\alpha\) is stationary for \(F\).

Global minima, where they exist, agree in value because minimising over the pair is the same as minimising first over \(c\) and then over \(\alpha\). For local minima, compare curvatures. Let \(H\) be the matrix of second derivatives of \(f\), in blocks. Differentiating \(\partial f/\partial c=0\) along \(c(\alpha)\) gives \(H_{c\alpha}+H_{cc}\,c'=0\), where \(c'\) is the matrix of derivatives of \(c\) by \(\alpha\). Differentiating \(\partial F/\partial\alpha=\partial f/\partial\alpha\) gives

\[
F''=H_{\alpha\alpha}+H_{\alpha c}\,c'=H_{\alpha\alpha}-H_{\alpha c}H_{cc}^{-1}H_{c\alpha}.
\]

For any displacement \((u,v)\), completing the square gives

\[
\begin{aligned}
&u^TH_{\alpha\alpha}u+2u^TH_{\alpha c}v+v^TH_{cc}v\\
&\quad=u^TF''u+(v-c'u)^TH_{cc}(v-c'u).
\end{aligned}
\]

Here \(H_{cc}=\Phi^T\Phi\) is positive definite at full rank. The full curvature is therefore positive definite when \(F''\) is, and conversely. Nondegenerate local minima correspond one to one.

This equivalence does not say that a descent finds the lowest minimum. It also needs free linear coefficients. If areas are required to be non-negative and the bound acts, \(c=\Phi^+y\) is no longer the constrained optimum.

## The algorithm

No \(m\times m\) projector needs to be stored. Factor \(\Phi=QR\), with \(Q^TQ=1\) and \(R\) upper triangular. Then \(\Phi^+=(R^TR)^{-1}R^TQ^T=R^{-1}Q^T\). At each trial \(\alpha\):

1. Solve \(Rc=Q^Ty\) and form \(r=y-Q(Q^Ty)\).
2. Form \(A_j=\Phi_jc\) and the Jacobian columns \(J_j=-(A_j-QQ^TA_j)-QR^{-T}\Phi_j^Tr\).
3. Solve the Levenberg–Marquardt equation \([J^TJ+\mu\,\mathrm{diag}(J^TJ)]\delta=-J^Tr\).
4. Accept \(\alpha+\delta\) if \(|r|^2\) falls, and divide \(\mu\) by 10. Otherwise keep \(\alpha\) and multiply \(\mu\) by 10.

In the example \(\mu\) starts at 0.01, and a step with any component above 1 in absolute value is refused. Iteration stops when the part of \(r\) lying in the column space of \(J\) is shorter than \(10^{-5}\). Since the noise has unit variance, this length measures, close to the minimum, the remaining distance in statistical units.

For a Gaussian of unit area and full width at half maximum \(w\), with \(u=x-E\),

\[
g=\frac2w\sqrt{\frac{\ln2}{\pi}}\;e^{-4\ln2\,u^2/w^2},
\]

\[
\frac{\partial g}{\partial E}=\frac{8\ln2\,u}{w^2}\,g,\qquad
\frac{\partial g}{\partial\ln w}=\Big(\frac{8\ln2\,u^2}{w^2}-1\Big)g .
\]

The \(-1\) comes from the prefactor \(1/w\). Using \(\ln w\) as the parameter keeps the width positive.

## A thin oxide on silicon

The example is a simulated Si 2p photoelectron spectrum of SiO\(_2\) on silicon, with 111 channels from 96 to 107 eV binding energy. Each chemical state is a doublet of two equal-width Gaussians, 0.6 eV apart, with area ratio 2:1. The parameters are \(\alpha=(E_{Si},E_{ox},\ln w_{Si},\ln w_{ox})\), where \(E\) refers to the stronger component, and \(c\) holds two areas, a constant and a slope. Counts are drawn from Poisson distributions, and the standard deviation of a channel is taken as the square root of its count.

The areas carry the film thickness \(d\). For emission along the normal and exponential attenuation with one length \(\lambda\), the substrate line is reduced by \(e^{-d/\lambda}\), and the film gives the fraction \(1-e^{-d/\lambda}\) of a bulk oxide signal. With \(R_0\) the bulk oxide-to-silicon intensity ratio,

\[
\frac{A_{ox}}{A_{Si}}=R_0\frac{1-e^{-d/\lambda}}{e^{-d/\lambda}}=R_0(e^{d/\lambda}-1),
\]

\[
d=\lambda\ln\Big(1+\frac{A_{ox}}{R_0A_{Si}}\Big).
\]

The simulation uses \(\lambda=3.5\) nm, \(R_0=0.9\), \(d=2\) nm and \(A_{Si}=10\,000\) counts eV, which gives \(A_{ox}=6937\) counts eV. The fit starts with centres at 99.8 and 102.8 eV and widths of 1.2 and 2.0 eV. The accepted steps reduce \(\chi^2=|r|^2\) as follows:

| Step | \(\chi^2\) | \(E_{Si}\) (eV) | \(w_{Si}\) (eV) |
|---|---|---|---|
| 0 | 81874 | 99.800 | 1.200 |
| 2 | 4300 | 99.434 | 0.889 |
| 4 | 116.943 | 99.399 | 0.705 |
| 6 | 116.923 | 99.399 | 0.704 |

For comparison, a trust-region least-squares fit varies all eight parameters together, with numerical derivatives. It starts elsewhere, with centres at 99.2 and 103.7 eV, widths of 1.0 and 1.8 eV, areas of 8000 and 5000 counts eV, and a background of 400 counts without slope. Both fits end at \(\chi^2=116.923072\). Their largest parameter difference is \(10^{-6}\) of that parameter's standard error. The common result is:

| Parameter | True | Fitted | Standard error |
|---|---|---|---|
| \(E_{Si}\) (eV) | 99.400 | 99.399 | 0.001 |
| \(E_{ox}\) (eV) | 103.400 | 103.402 | 0.003 |
| \(w_{Si}\) (eV) | 0.700 | 0.704 | 0.003 |
| \(w_{ox}\) (eV) | 1.400 | 1.403 | 0.008 |
| \(A_{Si}\) (counts eV) | 10000 | 10016 | 34 |
| \(A_{ox}\) (counts eV) | 6937 | 6960 | 33 |

With \(111-8=103\) degrees of freedom, \(\chi^2\) should scatter by about \(\sqrt{206}\approx14\) around 103, so 117 is unremarkable.

The term that Kaufman's form drops behaves differently at the two ends of the descent. At the start, omitting it changes the Jacobian by 73% of its norm. At the minimum its relative size is \(7\times10^{-10}\), although the residual is far from zero. The reason is structural. Each \(\alpha_j\) here changes one column \(k\) of \(\Phi\), by a vector \(d_j\), so \(\partial_jF=-c_k\,d_j^Tr\). At a minimum with \(c_k\ne0\), this forces \(d_j^Tr=0\), and \(\Phi_j^Tr\) vanishes with it. A width shared by both peaks would make just the sum \(\sum_kc_k\,d_{jk}^Tr\) vanish, and the term could survive.

## Errors after the areas have been eliminated

Elimination must not be mistaken for knowledge of \(\alpha\). For small noise \(\varepsilon\) of unit variance and a correct model, the fit minimises \(|\varepsilon-A\,\delta\alpha-\Phi\,\delta c|^2\). Eliminating \(\delta c\) as before gives

\[
\delta\alpha=C_\alpha A^TP_\perp\varepsilon,\quad C_\alpha=(A^TP_\perp A)^{-1},\quad
\delta c=\Phi^+\varepsilon-\Phi^+A\,\delta\alpha .
\]

The covariance of \(\delta\alpha\) is \(C_\alpha A^TP_\perp A\,C_\alpha=C_\alpha\). The two parts of \(\delta c\) are uncorrelated, because \(\Phi^+P_\perp=0\). Hence

\[
C_c=(\Phi^T\Phi)^{-1}+\Phi^+A\,C_\alpha\,(\Phi^+A)^T .
\]

The first term alone, with peak shapes held fixed, gives an error of 31.1 counts eV for \(A_{ox}\). The whole expression gives 33.4. The uncertain shapes thus supply \(1-(31.1/33.4)^2\approx13\%\) of the variance.

The thickness follows from the fitted areas:

\[
\frac{A_{ox}}{A_{Si}}=\frac{6960.1}{10016.0}=0.6949,
\]

\[
d=3.5\,\ln\Big(1+\frac{0.6949}{0.9}\Big)=2.003\ \text{nm}=20.03\ \text{Å}.
\]

With \(q=A_{ox}/A_{Si}\), the sensitivity is \(\partial d/\partial q=\lambda/(R_0+q)=2.19\) nm. Propagating \(C_c\) gives a statistical error of 0.009 nm. Fits to 400 independently simulated spectra scatter by 0.0083 nm, with a sampling uncertainty of about 3.5%. This supports the size of the error, but cannot separate 0.0087 nm from the 0.0084 nm obtained with fixed shapes.

For a film much thicker than \(\lambda\), \(q\gg R_0\) and \(\delta d\approx\lambda\,\delta q/q\). The substrate area then falls as \(e^{-d/\lambda}\), while background noise does not. Its relative error, and with it \(\delta d\), grows exponentially.

## Where the method and the model fail

If two peaks coincide in centre and width, two columns of \(\Phi\) are equal and just the sum of their areas is determined. Near coincidence, two unit columns at a small angle \(\theta\) have singular values \(\sqrt{1\pm\cos\theta}\), whose ratio is about \(2/\theta\). It grows as the inverse of the separation. With columns scaled to unit length, the condition number of \(\Phi\) is 1.5 at the fit. It is 88 for two peaks 0.01 eV apart, both 0.7 eV wide. A vanishing area causes another failure: then \(A_j=0\), and the centre and width of that peak are undetermined.

The energies, widths, \(\lambda\) and \(R_0\) are rough typical values for a thin thermal oxide measured with a laboratory aluminium X-ray source. Real spectra break the model in several ways, sized here by refitting noise-free spectra with one effect added at an assumed strength. A Lorentzian broadening with a full width at half maximum of 0.1 eV shifts \(d\) by +0.007 nm. Three interface suboxide doublets, 0.95, 1.75 and 2.5 eV above the silicon line, each 1.0 eV wide and with 2.5% of \(A_{Si}\), shift it by +0.005 nm. An inelastic background whose height at each energy is 0.01 eV\(^{-1}\) times the line area accumulated up to that binding energy shifts it by +0.009 nm. At these assumed strengths the shifts are comparable with the statistical error. Stronger effects exceed it. The assumed inelastic step is only about 1% of the silicon peak height; three times as high it shifts \(d\) by about +0.03 nm, and ten times as high by about +0.10 nm. The suboxide shift is not proportional to its strength: with 5% of \(A_{Si}\) in each doublet it is about +0.03 nm. Against the weak effects assumed first, the calibration matters far more: for the same fitted areas, raising \(\lambda\) by 10% adds 0.20 nm, and raising \(R_0\) by 10% subtracts 0.14 nm. Elastic scattering alters the effective \(\lambda\), and photoelectron diffraction in the crystalline substrate alters the effective \(R_0\). If either is uncertain by 10%, the thickness is known to one or two tenths of a nanometre, however precisely the minimum is located.
